# Recovering Heat Sources from Scanned Film Temperature by Regularised Screened-Poisson Inversion: a numerical check

```python
"""Recover absorbed power q(x,y) from a noisy film temperature rise T(x,y).
Model: g*T - kappa*Laplacian(T) = q, so q_k = D(k)*T_k, D = g + kappa*k^2.
Regularised result: q_k = F*D*T_k, F = 1/(1 + alpha*k^2*D^2).
alpha is chosen from the data by an unbiased estimate of the source error.
Units: um, uW, K (1 W/(m K) = 1 uW/(um K)).  g: loss conductance per area;
kappa: film conductivity times thickness; L = sqrt(kappa/g).
Material values are rough typical ones for Sb on silica on diamond.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0, k0, k1

rng = np.random.default_rng(2718)
k_film, d_film = 15.0, 0.10
k_oxide, t_oxide, r_boundary = 1.4, 0.10, 0.01
k_diamond, k_air, room_temperature = 1500.0, 0.026, 300.0
kappa = k_film * d_film
g = 1 / (t_oxide / k_oxide + r_boundary)
L = np.sqrt(kappa / g)
n, h, sigma = 128, 0.05, 0.005
spot_width, half_separation = 0.25, 0.50
strong, weak = 20.0, 10.0
axis = (np.arange(n) - n // 2) * h
x, y = np.meshgrid(axis, axis, indexing="ij")


def spot(amplitude, centre):
    return amplitude * np.exp(-((x-centre)**2 + y**2) / (2*spot_width**2))


def fft(a):
    return np.fft.fft2(a, norm="ortho")


def ifft(a):
    return np.fft.ifft2(a, norm="ortho").real


q_true = spot(strong, -half_separation) + spot(weak, half_separation)
wave = 2 * np.pi * np.fft.fftfreq(n, h)
k2 = wave[:, None]**2 + wave[None, :]**2
k = np.sqrt(k2)
D = g + kappa * k2
q_k = fft(q_true)
T_clean = ifft(q_k / D)
i_strong = (n//2 - round(half_separation/h), n//2)
i_weak = (n//2 + round(half_separation/h), n//2)
i_mid = (n//2, n//2)


# Forward map against radial quadrature of the free-space Green function.
def green_temperature(amplitude, distance):
    def integrand(r):
        lo, hi = min(r, distance), max(r, distance)
        source = amplitude * np.exp(-r*r/(2*spot_width**2))
        return r * source * i0(lo/L) * k0(hi/L) / kappa
    total = quad(integrand, distance, distance + 4, epsabs=1e-11, limit=200)[0]
    if distance > 0:
        total += quad(integrand, 0, distance, epsabs=1e-11, limit=200)[0]
    return total


T_green = (green_temperature(strong, 0.0)
           + green_temperature(weak, 2*half_separation))
assert abs(T_clean[i_strong] / T_green - 1) < 1e-5


# Noise gain measured with a fourth-order real-space difference stencil.
def stencil_laplacian(a):
    result = np.zeros_like(a)
    for ax in (0, 1):
        near = np.roll(a, 1, ax) + np.roll(a, -1, ax)
        far = np.roll(a, 2, ax) + np.roll(a, -2, ax)
        result += (16*near - far - 30*a) / (12*h*h)
    return result


noise_power = np.zeros((n, n))
n_gain = 100
for _ in range(n_gain):
    noise = sigma * rng.standard_normal((n, n))
    noise_power += np.abs(fft(g*noise - kappa*stencil_laplacian(noise)))**2
noise_power /= n_gain
gain_rows = []
for centre in (1.0, 3.0, 6.0, 12.0):
    band = np.abs(k - centre) < 0.5
    measured = np.sqrt(noise_power[band].mean()) / sigma
    predicted = np.sqrt((D[band]**2).mean())
    assert abs(measured / predicted - 1) < 0.08
    gain_rows.append((centre, measured, predicted))


def regularise(temperature, symbol, gradient2, alpha):
    factor = 1 / (1 + alpha * gradient2 * symbol**2)
    return ifft(factor * symbol * fft(temperature))


# Filter against the dense least-squares minimum on a small periodic grid.
m, small_h, test_alpha = 10, 0.2, 2e-5
identity = np.eye(m)
difference = (np.roll(identity, 1, axis=1) - identity) / small_h
gx, gy = np.kron(difference, identity), np.kron(identity, difference)
operator = g*np.eye(m*m) + kappa*(gx.T @ gx + gy.T @ gy)
forward = np.linalg.inv(operator)
test_map = rng.standard_normal((m, m))
stack = np.vstack([forward, np.sqrt(test_alpha)*gx, np.sqrt(test_alpha)*gy])
rhs = np.r_[test_map.ravel(), np.zeros(2*m*m)]
dense = np.linalg.lstsq(stack, rhs, rcond=None)[0].reshape(m, m)
cosine = np.cos(2*np.pi*np.arange(m)/m)
small_k2 = (4 - 2*cosine[:, None] - 2*cosine[None, :]) / small_h**2
filtered = regularise(test_map, g + kappa*small_k2, small_k2, test_alpha)
assert np.allclose(dense, filtered, rtol=1e-7, atol=1e-7)

# Data-driven choice of alpha; true errors are used only for assessment.
alphas = np.logspace(-11, -2, 73)
F_all = 1 / (1 + alphas[:, None, None] * k2 * D**2)
signal_weight = ((F_all**2 - 2*F_all) * D**2).reshape(len(alphas), -1)
noise_weight = (2 * F_all * D**2).mean(axis=(1, 2))
high_k = k > np.pi / (2*h)


def choose_alpha(temperature):
    power = np.abs(fft(temperature))**2
    noise_estimate = np.sqrt(power[high_k].mean())
    risk = signal_weight @ power.ravel() / n**2
    risk += noise_weight * noise_estimate**2
    return int(np.argmin(risk)), risk, noise_estimate


def source_errors(temperature):
    estimate = F_all * (D * fft(temperature))
    return (np.abs(estimate - q_k)**2).mean(axis=(1, 2))


expected = (((1-F_all)**2 * np.abs(q_k)**2
             + F_all**2 * D**2 * sigma**2).mean(axis=(1, 2)))
best = int(np.argmin(expected))
assert 16 <= best < len(alphas) - 16
errors, risks, ratios, naive_errors = [], [], [], []
for _ in range(40):
    trial = T_clean + sigma * rng.standard_normal((n, n))
    pick, risk, _ = choose_alpha(trial)
    error = source_errors(trial)
    errors.append(error)
    risks.append(risk)
    ratios.append(np.sqrt(error[pick] / error.min()))
    naive_errors.append(np.mean((ifft(D*fft(trial)) - q_true)**2))
errors, risks = np.array(errors), np.array(risks)
naive_mc = np.sqrt(np.mean(naive_errors))
naive_formula = sigma * np.sqrt(g**2 + 4*np.pi**2*g*kappa/(3*h**2)
                                + 28*np.pi**4*kappa**2/(45*h**4))
assert abs(naive_mc / naive_formula - 1) < 0.01
for j in (best-16, best, best+16):
    standard_error = errors[:, j].std(ddof=1) / np.sqrt(len(errors))
    assert abs(errors[:, j].mean() - expected[j]) < 5*standard_error
for j in (best-16, best+16):
    true_change = errors[:, j] - errors[:, best]
    estimated_change = risks[:, j] - risks[:, best]
    mismatch = estimated_change - true_change
    standard_error = mismatch.std(ddof=1) / np.sqrt(len(mismatch))
    assert abs(mismatch.mean()) < 5*standard_error
    assert standard_error < 0.2*abs(true_change.mean())
assert np.median(ratios) < 1.25

# One worked map.
T_data = T_clean + sigma * rng.standard_normal((n, n))
pick, _, sigma_estimate = choose_alpha(T_data)
alpha = alphas[pick]
q_naive = ifft(D * fft(T_data))
q_est = regularise(T_data, D, k2, alpha)
rms_est = np.sqrt(np.mean((q_est-q_true)**2))
rms_naive = np.sqrt(np.mean((q_naive-q_true)**2))
rms_best = np.sqrt(source_errors(T_data).min())
noise_est = sigma * np.sqrt(np.mean((F_all[pick]*D)**2))
power_true, power_est = q_true.sum()*h*h, q_est.sum()*h*h
power_sigma = g * sigma * h*h * n
assert abs(sigma_estimate/sigma - 1) < 0.04
assert rms_est < 0.1*rms_naive
assert abs(power_est - g*T_data.sum()*h*h) < 1e-8
assert abs(power_est - power_true) < 5*power_sigma
left = x < 0
left_true, left_est = q_true[left].sum()*h*h, q_est[left].sum()*h*h
k_half = brentq(lambda u: alpha*u*u*(g+kappa*u*u)**2 - 1, 1e-6, 200)


# Layered conduction symbol, checked by finite volumes through the depth.
def layered_symbol(wavenumber):
    u = np.maximum(wavenumber, 1e-6)
    G = 1 / (r_boundary + np.tanh(u*t_oxide)/(k_oxide*u))
    return G*np.cosh(u*d_film) + k_film*u*np.sinh(u*d_film)


def depth_symbol(u, cells=300):
    dz = np.r_[np.full(cells, t_oxide/cells), np.full(cells, d_film/cells)]
    kz = np.r_[np.full(cells, k_oxide), np.full(cells, k_film)]
    resistance = dz[:-1]/(2*kz[:-1]) + dz[1:]/(2*kz[1:])
    resistance[cells-1] += r_boundary
    link = 1 / resistance
    diagonal = u*u*kz*dz
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[0] += 2*kz[0]/dz[0]
    matrix = np.diag(diagonal) - np.diag(link, 1) - np.diag(link, -1)
    source = np.zeros(2*cells)
    source[cells] = 1
    return 1 / np.linalg.solve(matrix, source)[-1]


for u in (0.5, 4.0, 12.0):
    assert abs(depth_symbol(u)/layered_symbol(u) - 1) < 1e-3

probe_blur = 0.05
D_layer = layered_symbol(k)
D_probe = D_layer * np.exp(k2*probe_blur**2/2)
T_layer, T_probe = ifft(q_k/D_layer), ifft(q_k/D_probe)
peak_clean = regularise(T_clean, D, k2, alpha)[i_strong]
peak_layer = regularise(T_layer, D, k2, alpha)[i_strong]
peak_probe = regularise(T_probe, D, k2, alpha)[i_strong]
peak_cured = regularise(T_probe, D_probe, k2, alpha)[i_strong]
peak_kappa = regularise(T_clean, g+1.1*kappa*k2, k2, alpha)[i_strong]
assert abs(peak_cured-strong) < abs(peak_probe-strong)

# Rough sizes of other omitted effects. The probe estimate adds a half-space
# constriction to thin-film spreading, which counts part of the resistance
# twice; the layered film response gives a lowering of about 2 %.
distance = np.hypot(x-x[i_strong], y-y[i_strong])
kernel = np.zeros_like(distance)
kernel[distance > 0] = h*h / distance[distance > 0]
kernel[i_strong] = 4*h*np.log(1+np.sqrt(2))
diamond_rise = np.sum(g*T_clean*kernel) / (2*np.pi*k_diamond)
contact_radius, tip_conductance = 0.05, 0.05
z = contact_radius / L
spread_resistance = 1/(4*k_film*contact_radius) + k0(z)/(2*np.pi*kappa*z*k1(z))
tip_error = 1 - 1/(1 + tip_conductance*spread_resistance)
air_ratio = k_air / L / g
radiation_ratio = 4*constants.Stefan_Boltzmann*room_temperature**3*1e-6/g
offset_power = g * 0.001 * (n*h)**2
mean_free_path, heat_capacity = 0.03, 1.4e-6
response_ns = heat_capacity*d_film/g*1e9

print(f"film, oxide thickness: {d_film*1e3:.0f}, {t_oxide*1e3:.0f} nm")
print(f"film, oxide conductivity: {k_film:.1f}, {k_oxide:.1f} W/(m K)")
print(f"boundary resistance: {r_boundary*1e-6:.1e} m2 K/W")
print(f"sheet conductance kappa: {kappa:.3f} uW/K")
print(f"loss conductance g: {g:.3f} uW/(um2 K)")
print(f"screening length L: {L*1e3:.1f} nm")
print(f"grid: {n} x {n}; pixel {h*1e3:.0f} nm; field {n*h:.1f} um")
print(f"spot standard width, separation: {spot_width:.2f}, "
      f"{2*half_separation:.2f} um")
print(f"temperature noise, estimate: {sigma*1e3:.2f}, "
      f"{sigma_estimate*1e3:.3f} mK")
print(f"clean T strong, weak, middle: {T_clean[i_strong]:.4f}, "
      f"{T_clean[i_weak]:.4f}, {T_clean[i_mid]:.4f} K")
print(f"Green-function T at strong spot: {T_green:.4f} K")
for centre, measured, predicted in gain_rows:
    print(f"noise gain near k={centre:.0f}/um, measured, formula: "
          f"{measured:.2f}, {predicted:.2f} uW/(um2 K)")
print(f"direct noise, simulation, formula: {naive_mc:.3f}, "
      f"{naive_formula:.3f} uW/um2")
print(f"chosen alpha: {alpha:.3e} um6 K2/uW2")
print(f"half-pass wavenumber, half wavelength: {k_half:.3f} /um, "
      f"{np.pi/k_half*1e3:.1f} nm")
for name, field in (("true", q_true), ("direct", q_naive),
                    ("regularised", q_est)):
    print(f"{name} q strong, weak, middle: {field[i_strong]:.3f}, "
          f"{field[i_weak]:.3f}, {field[i_mid]:.3f} uW/um2")
print(f"map rms error direct, regularised, best alpha: {rms_naive:.3f}, "
      f"{rms_est:.4f}, {rms_best:.4f} uW/um2")
print(f"regularised noise alone: {noise_est:.4f} uW/um2")
print(f"total power true, recovered, noise std: {power_true:.4f}, "
      f"{power_est:.4f}, {power_sigma:.4f} uW")
print(f"left-half power true, recovered: {left_true:.4f}, {left_est:.4f} uW")
print(f"40 maps, rms error / best: median {np.median(ratios):.4f}, "
      f"worst {max(ratios):.4f}")
print(f"noise-free strong peak, simple model: {peak_clean:.3f} uW/um2")
print(f"same peak, layered data, simple inverse: {peak_layer:.3f} uW/um2")
print(f"same peak, layers and {probe_blur*1e3:.0f} nm blur: "
      f"{peak_probe:.3f} uW/um2")
print(f"same peak, layers and blur in inverse: {peak_cured:.3f} uW/um2")
print(f"same peak, kappa 10% too high in inverse: {peak_kappa:.3f} uW/um2")
print(f"diamond conductivity, surface rise: {k_diamond:.0f} W/(m K), "
      f"{diamond_rise*1e3:.3f} mK")
print(f"probe radius, conductance: {contact_radius*1e3:.0f} nm, "
      f"{tip_conductance:.3f} uW/K")
print(f"temperature lowering by probe (overestimate): {tip_error*100:.2f} %")
print(f"air loss / g, for heating of lateral scale L: {air_ratio*100:.3f} %")
print(f"radiative loss / g, black-surface limit: {radiation_ratio:.2e}")
print(f"power error for 1 mK map offset: {offset_power:.3f} uW")
print(f"carrier path / spot width (30 nm rough path, probably low): "
      f"{mean_free_path/spot_width:.3f}")
print(f"peak rise / room temperature: "
      f"{T_clean.max()/room_temperature*100:.3f} %")
print(f"response time without oxide heat capacity: {response_ns:.2f} ns")
print("no test failed")
```

Output:

```
film, oxide thickness: 100, 100 nm
film, oxide conductivity: 15.0, 1.4 W/(m K)
boundary resistance: 1.0e-08 m2 K/W
sheet conductance kappa: 1.500 uW/K
loss conductance g: 12.281 uW/(um2 K)
screening length L: 349.5 nm
grid: 128 x 128; pixel 50 nm; field 6.4 um
spot standard width, separation: 0.25, 1.00 um
temperature noise, estimate: 5.00, 5.006 mK
clean T strong, weak, middle: 0.5743, 0.3201, 0.3454 K
Green-function T at strong spot: 0.5743 K
noise gain near k=1/um, measured, formula: 14.65, 14.47 uW/(um2 K)
noise gain near k=3/um, measured, formula: 25.32, 25.68 uW/(um2 K)
noise gain near k=6/um, measured, formula: 66.40, 66.21 uW/(um2 K)
noise gain near k=12/um, measured, formula: 229.67, 230.26 uW/(um2 K)
direct noise, simulation, formula: 23.419, 23.408 uW/um2
chosen alpha: 2.371e-07 um6 K2/uW2
half-pass wavenumber, half wavelength: 10.858 /um, 289.3 nm
true q strong, weak, middle: 20.003, 10.007, 4.060 uW/um2
direct q strong, weak, middle: 29.478, 7.678, 43.612 uW/um2
regularised q strong, weak, middle: 18.692, 9.444, 4.398 uW/um2
map rms error direct, regularised, best alpha: 23.553, 0.1053, 0.1053 uW/um2
regularised noise alone: 0.0859 uW/um2
total power true, recovered, noise std: 11.7810, 11.8003, 0.0196 uW
left-half power true, recovered: 7.6996, 7.7141 uW
40 maps, rms error / best: median 1.0000, worst 1.0385
noise-free strong peak, simple model: 18.675 uW/um2
same peak, layered data, simple inverse: 17.301 uW/um2
same peak, layers and 50 nm blur: 16.747 uW/um2
same peak, layers and blur in inverse: 18.176 uW/um2
same peak, kappa 10% too high in inverse: 19.678 uW/um2
diamond conductivity, surface rise: 1500 W/(m K), 2.747 mK
probe radius, conductance: 50 nm, 0.050 uW/K
temperature lowering by probe (overestimate): 2.72 %
air loss / g, for heating of lateral scale L: 0.606 %
radiative loss / g, black-surface limit: 4.99e-07
power error for 1 mK map offset: 0.503 uW
carrier path / spot width (30 nm rough path, probably low): 0.120
peak rise / room temperature: 0.191 %
response time without oxide heat capacity: 11.40 ns
no test failed
```
